# Margin notes on redundant coordinates: a P₄ force field from two gradients

**At "generalised inverse".** Let $q(x)$ be internal coordinates, $B=\partial q/\partial x$ and $G=BuB^T$, with $u$ symmetric positive definite. Take for $G^-$ the Moore–Penrose inverse, which inverts the nonzero eigenvalues of $G$ and keeps the zero ones. Since $v^TGv=0$ is equivalent to $B^Tv=0$, $G$ and $B$ have the same range. Hence $P=GG^-=G^-G$ is the orthogonal projector onto the range of $B$, whatever $u$ is.

**At "independent of $u$".** Suppose the Cartesian gradient can be written $g_x=B^T\gamma$. With $L=G^-Bu$ we have $LB^T=P$, so

$$g_q=Lg_x=P\gamma .$$

Thus $g_q$ lies in the range of $P$, contains no $u$, and satisfies $B^Tg_q=g_x$. The part $(1-P)\gamma$ leaves no trace in $g_x$.

**A cage to try it on.** Put four phosphorus atoms at $(x_1,x_2,x_3)$, $(x_1,-x_2,-x_3)$, $(-x_1,x_2,-x_3)$ and $(-x_1,-x_2,x_3)$, with $x_i>0$. All faces are congruent, with sides $r_i$ and opposite angles $\theta_i$:

$$r_1=2\sqrt{x_2^2+x_3^2},\qquad \tan\theta_1=\frac{\sqrt{x_1^2x_2^2+x_2^2x_3^2+x_3^2x_1^2}}{x_1^2},$$

and cyclically. Each length occurs twice and each angle four times. Assume harmonic springs, of constant $k$ on the six bonds and $\kappa$ on the twelve angles:

$$E=k\sum_{i=1}^3(r_i-r_e)^2+2\kappa\sum_{i=1}^3(\theta_i-\pi/3)^2 .$$

Choose $q=(r_1,r_2,r_3,\ell\theta_1,\ell\theta_2,\ell\theta_3)$, with angles in radians and $\ell$ = 2 Å. The bond rows of $B$ have determinant $128\,x_1x_2x_3/(r_1r_2r_3)\neq0$. So $B$ has rank three, three coordinates are redundant, and $g_x=B^T\gamma$ is solvable for any data.

**The problem.** Infer the model's $k$, $r_e$ and $\kappa$ from these values of $g_x=\partial E/\partial x$, which is four times the gradient on the first atom. They are made for the exercise and rounded to 0.01 eV/Å.

| Cage | $x$ (Å) | $g_x$ (eV/Å) |
|---|---|---|
| I | 0.73, 0.75, 0.77 | -6.09, -5.15, -4.11 |
| II | 0.76, 0.80, 0.85 | 1.59, 3.65, 6.74 |

**At "fit the internal gradient".** The model's $\gamma=\partial E/\partial q$ is linear in $p=(k,kr_e,\kappa)$. Write $\gamma=Zp$, where $Z$ has bond rows $(2r_i,-2,0)$ and angle rows $(0,0,4(\theta_i-\pi/3)/\ell)$. The quantity to compare with $g_q$ is $PZp$.

Take the geometries as error-free and the rounding errors as independent and uniform over one step $\Delta$. Their standard deviation is $\sigma=\Delta/\sqrt{12}$ = 0.0029 eV/Å. Setting $u=1$ gives

$$\operatorname{Cov}g_q=\sigma^2LL^T=\sigma^2(BB^T)^- .$$

This has rank three: six components carry three data. Weighting with its Moore–Penrose inverse $BB^T/\sigma^2$ gives

$$\chi^2=\sum_{\rm I,II}\frac{|B^T(g_q-PZp)|^2}{\sigma^2}=\frac{|d-Dp|^2}{\sigma^2},$$

where $d$ stacks the two measured $g_x$ and $D$ stacks the two matrices $B^TZ$.

**How the errors carry through.** The minimum lies at $p=(D^TD)^{-1}D^Td$. This is linear in $d$, so $p$ has covariance $C=\sigma^2(D^TD)^{-1}$. For $r_e=p_2/p_1$, to first order, $\delta r_e=(\delta p_2-r_e\,\delta p_1)/k$, whence

$$\sigma_{r_e}^2=(C_{22}-2r_eC_{12}+r_e^2C_{11})/k^2 .$$

With one standard deviation:

- $k$ = 10.598 ± 0.003 eV/Å²
- $r_e$ = 2.20699 ± 0.00002 Å
- $\kappa$ = 2.315 ± 0.009 eV

Here $\chi^2$ = 2.2 for three degrees of freedom. Omitting the projector and equating the fourth component of $g_q$ in cage II to $4\kappa(\theta_1-\pi/3)/\ell$ would give 7.71 eV for $\kappa$, because $P$ mixes bond forces into the angle components.

**Why two cages.** Near equilibrium the cosine law gives $\delta\theta_i=\sqrt3\,(r_i-\bar r)/r_e$, with $\bar r$ the mean side. To second order,

$$E=3k(\bar r-r_e)^2+\left(k+\frac{6\kappa}{r_e^2}\right)\sum_i(r_i-\bar r)^2 .$$

At this order one gradient fixes two combinations, $k(\bar r-r_e)$ and $k+6\kappa/r_e^2$; separating three parameters then rests on higher orders. With cage II alone, the standard deviation of $k$ rises to 0.16 eV/Å², by a factor of 58.

**At "Hessian".** Differentiating $g_x=B^T\gamma$ gives the Cartesian Hessian $H_x=B^THB+\sum_i\gamma_i\nabla\nabla q_i$, with $H=\partial^2E/\partial q^2$. Therefore

$$PHP=L\Big(H_x-\sum_i\gamma_i\nabla\nabla q_i\Big)L^T .$$

In the model, $H$ is diagonal, with entries $2k$ for bonds and $4\kappa/\ell^2$ for angles.

**At "Newton step".** Let $PHP$ be invertible on the range of $P$, and $a\neq0$. The step $s$ solves

$$[PHP+a(1-P)]\,s=-Pg_q .$$

Multiplying by $1-P$ gives $a(1-P)s=0$. So $s$ stays in the non-redundant space and is independent of $a$, which serves to make the matrix invertible. From cage II, with the inferred $H$, $|s|$ = 0.199 Å.

**At "back-transformation".** Set $q_t=q+s$ and iterate

$$x\to x+uB^TG^-\,[q_t-q(x)],$$

rebuilding $B$ and $G$ each time. Since $BuB^TG^-=P$ and $G^-P=G^-$, a fixed point is equivalent to $P[q_t-q(x)]=0$. This is weaker than $q(x)=q_t$: realisable coordinates form a curved surface, and $s$ lies in its tangent plane. The first update reaches $q_t+O(s^2)$, so the nearest realisable point misses the target at second order.

Three updates from cage II leave a projected residual of 2 × 10⁻⁹ Å, while the full residual is 0.0031 Å. The sides are then 2.2075, 2.2080 and 2.2055 Å, each within 0.0015 Å of the inferred $r_e$.